# Creep of the First Reactant in Under-Dosed Atomic Layer Deposition: a program that tests the result

```python
"""
Result under test: reach of reactant A in a pore during alternating A/B doses,
    x_n^2 = LA^2 + (n-1)*(LA^2-LB^2),   LB < LA,
immediately after A pulse n. LA is A's reach on fresh wall in one pulse and LB
is B's reach on A-terminated wall. The sharp-front law neglects narrowing.
d: pore diameter; J: impingement flux; s: molecules consumed per wall area;
t: pulse time; theta: fraction of wall sites that are A-terminated.
Each single-pulse reach obeys L^2 = (2/3)*d^2*J*t/s.
All internal quantities are SI. Typical material inputs are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded

# Example inputs
diameter = 100e-9
pore_depth = 30e-6
temperature = 473.15
torr = const.torr
pressure_a, pressure_b = 0.10 * torr, 0.05 * torr
time_a, time_b = 0.050, 0.035
mass_a, mass_b = 189.7 * const.atomic_mass, 18.02 * const.atomic_mass
growth = 0.05e-9
film_density = 3800.0
formula_mass = 79.87 * const.atomic_mass
sites_a = growth * film_density / formula_mass
sites_b = 2 * sites_a                 # TiCl4 + 2 H2O -> TiO2 + 4 HCl
stick_a, stick_b = 0.01, 0.02
collision_diameter = 0.6e-9
cycles = 20
kt = const.k * temperature


def flux(pressure, mass):
    return pressure / np.sqrt(2 * np.pi * mass * kt)


def mean_speed(mass):
    return np.sqrt(8 * kt / (np.pi * mass))


flux_a, flux_b = flux(pressure_a, mass_a), flux(pressure_b, mass_b)
reach_a = diameter * np.sqrt(2 * flux_a * time_a / (3 * sites_a))
reach_b = diameter * np.sqrt(2 * flux_b * time_b / (3 * sites_b))
assert reach_b < reach_a


def law(n, first_a=reach_a, first_b=reach_b):
    return np.sqrt(first_a**2 + (n - 1) * (first_a**2 - first_b**2))


# Impingement flux from the Maxwell velocity distribution
half_flux = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi), 0, np.inf)[0]
flux_integral = pressure_a / kt * np.sqrt(kt / mass_a) * half_flux
assert abs(flux_integral / flux_a - 1) < 1e-8

# Cosine emission from the wall of a cylinder: integrate over directions
nodes, node_weights = np.polynomial.legendre.leggauss(60)
angles = nodes * np.pi / 2
alpha, beta = np.meshgrid(angles, angles, indexing="ij")
axial = np.sin(alpha)
tangent = np.cos(alpha) * np.sin(beta)
normal = np.cos(alpha) * np.cos(beta)
measure = np.outer(node_weights, node_weights) * (np.pi / 2)**2
measure *= np.cos(alpha)**2 * np.cos(beta) / np.pi
chord = diameter * normal / (normal**2 + tangent**2)
mean_chord = np.sum(measure * chord)
jump_square = np.sum(measure * (chord * axial)**2)
assert abs(np.sum(measure) - 1) < 1e-10
assert abs(mean_chord / diameter - 1) < 1e-10
assert abs(jump_square / (2 * diameter**2 / 3) - 1) < 1e-10
diffusion_a = jump_square * mean_speed(mass_a) / (2 * mean_chord)
assert abs(diffusion_a / (diameter * mean_speed(mass_a) / 3) - 1) < 1e-10


# Ballistic transmission through a tube; lengths here are in diameters
def wall_to_disk(z):
    return (z*z + 0.5) / np.sqrt(z*z + 1) - z


def disk_to_disk(z):
    ratio = 2 + 4 * z*z
    return 2 / (ratio + np.sqrt(ratio*ratio - 4))


tube_length, rings = 50.0, 1000
edges = np.linspace(0, tube_length, rings + 1)
ring_width = edges[1]
centres = (edges[1:] + edges[:-1]) / 2
distance = np.abs(centres[:, None] - centres[None, :])
near = np.maximum(distance - ring_width / 2, 0)
exchange = wall_to_disk(near) - wall_to_disk(distance + ring_width / 2)
np.fill_diagonal(exchange, 1 - 2 * wall_to_disk(ring_width / 2))
escape = np.linalg.solve(np.eye(rings) - exchange,
                         wall_to_disk(tube_length - centres))
first_hit = disk_to_disk(edges[:-1]) - disk_to_disk(edges[1:])
transmission = disk_to_disk(tube_length) + first_hit @ escape
resistance = 1 / transmission
resistance_bulk = 3 * tube_length / 4
resistance_ends = 1 + resistance_bulk
# Five per cent allows for the approximate diffusive treatment of tube ends.
assert abs(resistance / resistance_ends - 1) < 0.05
assert abs(resistance - resistance_ends) < abs(resistance - resistance_bulk)


# Cell-by-cell sharp-front tracking, without using the cycle law
def track(count, dose_a, dose_b, mouth=0.0, layer=0.0, fresh=1.0, loss=0.0):
    """dose_a and dose_b are squared ideal reaches; returns A and B reaches."""
    step, number = 5e-9, 5000
    width = np.full(number, diameter)
    occupied = np.zeros(number)
    capacity = np.full(number, fresh)
    depths_a, depths_b = [], []

    def react(available, dose):
        local = (diameter / width)**3 * step
        path = np.cumsum(local) - local / 2
        path += mouth * (diameter / width[0])**2
        cost = 2 * path * (width / diameter) * step * available
        before = np.cumsum(cost) - cost
        fraction = np.clip((dose - before) / np.maximum(cost, 1e-40), 0, 1)
        return fraction * (available > 0)

    for cycle in range(count):
        available = capacity - occupied
        occupied = occupied + react(available, dose_a) * available
        depths_a.append(step * np.sum(occupied / capacity))
        fraction = react(occupied, dose_b)
        depths_b.append(step * np.sum(fraction))
        removed = fraction * occupied
        occupied = (occupied - removed) * (1 - loss)
        capacity = capacity * (1 - fraction) + fraction
        width = width - 2 * layer * removed
    return np.array(depths_a), np.array(depths_b)


dose_a, dose_b = reach_a**2, reach_b**2
cycle_numbers = np.arange(1, cycles + 1)
ideal_a, ideal_b = track(cycles, dose_a, dose_b)
assert np.max(np.abs(ideal_a - law(cycle_numbers))) < 5e-9
assert np.max(np.abs(ideal_b - reach_b)) < 5e-9
reversed_a, _ = track(10, dose_b, dose_a)
assert np.max(np.abs(reversed_a - reach_b)) < 5e-9

mouth_length = 2 * diameter / 3
mouth_a, mouth_b = track(cycles, dose_a, dose_b, mouth=mouth_length)
moment_law = cycle_numbers * dose_a - (cycle_numbers - 1) * dose_b
mouth_formula = np.sqrt(mouth_length**2 + moment_law) - mouth_length
assert np.max(np.abs(mouth_a - mouth_formula)) < 5e-9
narrow_a, narrow_b = track(cycles, dose_a, dose_b, layer=growth)
assert narrow_a[-1] < ideal_a[-1]
fresh_ratio = 1.2
fresh_a, fresh_b = track(cycles, dose_a, dose_b, fresh=fresh_ratio)
loss_fraction = 0.01
loss_a, _ = track(cycles, dose_a, dose_b, loss=loss_fraction)
loss_square = [dose_a]
for cycle in range(1, cycles):
    loss_square.append(dose_a + (1-loss_fraction)*(loss_square[-1]-dose_b))
assert np.max(np.abs(loss_a - np.sqrt(loss_square))) < 1e-8


# Finite-sticking reaction-diffusion, with a closed deep end
grid_step, grid_number = 20e-9, 1250
depth = grid_step * np.arange(1, grid_number + 1)


def gas_profile(available, decay_length):
    bands = np.full((2, grid_number), -1.0)
    bands[0, 0] = 0
    bands[1] = 2 + (grid_step / decay_length)**2 * available
    bands[1, -1] -= 1
    source = np.zeros(grid_number)
    source[0] = 1
    return solveh_banded(bands, source, check_finite=False)


def pulse(available, decay_length, exposure):
    count = int(np.ceil(exposure / 0.1))
    increment = exposure / count
    leakage = 0.0
    for index in range(count):
        gas = gas_profile(available, decay_length)
        midpoint = available * np.exp(-gas * increment / 2)
        gas = gas_profile(midpoint, decay_length)
        available = available * np.exp(-gas * increment)
        leakage += gas[-1] / count
    return available, leakage


def half_depth(profile, level):
    last = np.flatnonzero(profile >= level)[-1]
    fraction = (profile[last] - level) / (profile[last] - profile[last + 1])
    return depth[last] + fraction * grid_step


def simulate(count, probability_a, probability_b):
    decay_a = np.sqrt(diffusion_a * diameter
                      / (probability_a * mean_speed(mass_a)))
    diffusion_b = jump_square * mean_speed(mass_b) / (2 * mean_chord)
    decay_b = np.sqrt(diffusion_b * diameter
                      / (probability_b * mean_speed(mass_b)))
    exposure_a = probability_a * flux_a * time_a / sites_a
    exposure_b = probability_b * flux_b * time_b / sites_b
    theta = np.zeros(grid_number)
    film = np.zeros(grid_number)
    fronts, moments, leaks = [], [], []
    for cycle in range(count):
        vacant, leak_a = pulse(1 - theta, decay_a, exposure_a)
        assert leak_a < 1e-4
        theta = 1 - vacant
        fronts.append(half_depth(theta, 0.5))
        moments.append(2 * grid_step * np.sum(depth * theta))
        if cycle < count - 1:
            after, leak_b = pulse(theta, decay_b, exposure_b)
            film += theta - after
            theta = after
            leaks.append(leak_b)
    return (np.array(fronts), np.array(moments), np.array(leaks),
            film, decay_a, decay_b)


def moment_error(moments, leaks):
    numbers = np.arange(1, len(moments) + 1)
    total_leak = np.concatenate(([0], np.cumsum(leaks)))
    expected = numbers*dose_a - (numbers-1)*dose_b + dose_b*total_leak
    return np.max(np.abs(moments / expected - 1))


fronts, moments, leaks, film, decay_a, decay_b = simulate(
    cycles, stick_a, stick_b)
error_main = moment_error(moments, leaks)
low_stick_a, low_stick_b = 0.003, 0.006
low_result = simulate(5, low_stick_a, low_stick_b)
error_low = moment_error(low_result[1], low_result[2])
# Tolerance covers the finite time step of the second-order integration.
assert error_main < 2e-3 and error_low < 2e-3
assert np.max(np.abs(fronts - law(cycle_numbers))) < decay_a
film_depth = half_depth(film, film[0] / 2)
assert abs(film_depth - reach_b) < decay_b

# Further checks of the physical regime
gas_density = pressure_a / kt
storage_ratio = gas_density * diameter / (4 * sites_a)
diffusion_time = law(cycles)**2 / diffusion_a
free_path = kt / (np.sqrt(2)*np.pi*collision_diameter**2*pressure_a)
assert storage_ratio < 0.01 and diffusion_time < 0.01 * time_a
assert free_path > 100 * diameter
bottom_cycle = int(np.ceil(1 + (pore_depth**2-dose_a)/(dose_a-dose_b)))
assert law(bottom_cycle) >= pore_depth > law(bottom_cycle - 1)

um = 1e-6
print(f"Pore diameter: {diameter/1e-9:.1f} nm; depth: {pore_depth/um:.1f} um")
print(f"Temperature: {temperature:.2f} K")
print(f"Pressure A, B: {pressure_a/torr:.3f}, {pressure_b/torr:.3f} Torr")
print(f"Pulse time A, B: {time_a*1e3:.1f}, {time_b*1e3:.1f} ms")
print(f"Molecular mass A, B: {mass_a/const.atomic_mass:.2f}, "
      f"{mass_b/const.atomic_mass:.2f} u")
print(f"Growth per full cycle: {growth/1e-9:.3f} nm")
print(f"Film density: {film_density/1000:.2f} g/cm3; "
      f"TiO2 mass: {formula_mass/const.atomic_mass:.2f} u")
print(f"Uptake A, B: {sites_a/1e18:.3f}, {sites_b/1e18:.3f} nm^-2")
print(f"Flux A, B: {flux_a:.4e}, {flux_b:.4e} m^-2 s^-1")
print(f"Mean speed A: {mean_speed(mass_a):.2f} m/s")
print(f"Diffusion coefficient A: {diffusion_a:.4e} m^2/s")
print(f"Mean-square jump / d^2: {jump_square/diameter**2:.6f}")
print(f"Mean chord / d: {mean_chord/diameter:.6f}")
print(f"Tube length / d: {tube_length:.1f}; transmission: {transmission:.5f}")
print(f"Inverse transmission: ballistic {resistance:.3f}, "
      f"bulk {resistance_bulk:.3f}, bulk+ends {resistance_ends:.3f}")
print(f"LA: {reach_a/um:.4f} um; LB: {reach_b/um:.4f} um")
print(f"LA^2: {dose_a/um**2:.4f} um^2; LB^2: {dose_b/um**2:.4f} um^2")
print(f"Squared-reach gain per cycle: {(dose_a-dose_b)/um**2:.4f} um^2")
for number in (1, 2, 5, 10, 20):
    print(f"Cycle {number}: law {law(number)/um:.4f} um; "
          f"finite-sticking half coverage {fronts[number-1]/um:.4f} um")
print(f"First cycle reaching pore bottom: {bottom_cycle}")
print(f"Reversed doses, A reach after 10 cycles: {reversed_a[-1]/um:.4f} um")
print(f"Sticking A, B: {stick_a:.3f}, {stick_b:.3f}")
print(f"Gas decay length A, B: {decay_a/um:.4f}, {decay_b/um:.4f} um")
print(f"Moment reach, cycle {cycles}: {np.sqrt(moments[-1])/um:.4f} um")
print(f"B deep-end relative density, first pulse average: {leaks[0]:.5f}")
print(f"Sum of B deep-end averages, {cycles-1} pulses: {leaks.sum():.5f}")
print(f"Largest relative moment error: {error_main:.2e}")
print(f"Lower sticking A, B: {low_stick_a:.3f}, {low_stick_b:.3f}; "
      f"moment error over 5 cycles: {error_low:.2e}")
print(f"Film half-thickness depth after {cycles-1} B pulses: "
      f"{film_depth/um:.4f} um")
print(f"Film thickness at mouth after {cycles-1} B pulses: "
      f"{growth*film[0]/1e-9:.3f} nm")
print(f"Mouth added length: {mouth_length/1e-9:.2f} nm")
for label, a_values, b_values in (
        ("Mouth resistance", mouth_a, mouth_b),
        ("Narrowing", narrow_a, narrow_b),
        ("Unequal fresh uptake", fresh_a, fresh_b)):
    own_law = law(cycles, a_values[0], b_values[0])
    print(f"{label}, cycle {cycles}: reach {a_values[-1]/um:.4f} um; "
          f"shift {100*(a_values[-1]/law(cycles)-1):.3f} %")
    print(f"  Own first LA, LB: {a_values[0]/um:.4f}, {b_values[0]/um:.4f} um;"
          f" law from these: {own_law/um:.4f} um")
print(f"Fresh-to-film uptake ratio in that test: {fresh_ratio:.2f}")
print(f"Stranded termination loss per cycle: {100*loss_fraction:.1f} %")
print(f"Reach with loss, cycle {cycles}: {loss_a[-1]/um:.4f} um; "
      f"shift {100*(loss_a[-1]/law(cycles)-1):.3f} %")
loss_limit = np.sqrt(dose_b + (dose_a-dose_b)/loss_fraction)
print(f"Limiting reach with loss in an endless pore: {loss_limit/um:.3f} um")
print(f"Stored gas / wall uptake: {storage_ratio:.3e}")
print(f"Diffusion time to cycle-{cycles} reach: {diffusion_time*1e6:.2f} us")
print(f"Collision diameter: {collision_diameter/1e-9:.2f} nm; "
      f"mean free path / pore diameter: {free_path/diameter:.1f}")
print("success")
```

Output:

```
Pore diameter: 100.0 nm; depth: 30.0 um
Temperature: 473.15 K
Pressure A, B: 0.100, 0.050 Torr
Pulse time A, B: 50.0, 35.0 ms
Molecular mass A, B: 189.70, 18.02 u
Growth per full cycle: 0.050 nm
Film density: 3.80 g/cm3; TiO2 mass: 79.87 u
Uptake A, B: 1.433, 2.865 nm^-2
Flux A, B: 1.1725e+23, 1.9021e+23 m^-2 s^-1
Mean speed A: 229.80 m/s
Diffusion coefficient A: 7.6601e-06 m^2/s
Mean-square jump / d^2: 0.666667
Mean chord / d: 1.000000
Tube length / d: 50.0; transmission: 0.02529
Inverse transmission: ballistic 39.536, bulk 37.500, bulk+ends 38.500
LA: 5.2232 um; LB: 3.9358 um
LA^2: 27.2817 um^2; LB^2: 15.4905 um^2
Squared-reach gain per cycle: 11.7912 um^2
Cycle 1: law 5.2232 um; finite-sticking half coverage 5.0661 um
Cycle 2: law 6.2508 um; finite-sticking half coverage 6.1079 um
Cycle 5: law 8.6282 um; finite-sticking half coverage 8.4972 um
Cycle 10: law 11.5500 um; finite-sticking half coverage 11.4285 um
Cycle 20: law 15.8529 um; finite-sticking half coverage 15.7390 um
First cycle reaching pore bottom: 76
Reversed doses, A reach after 10 cycles: 3.9358 um
Sticking A, B: 0.010, 0.020
Gas decay length A, B: 0.5774, 0.4082 um
Moment reach, cycle 20: 15.8529 um
B deep-end relative density, first pulse average: 0.00054
Sum of B deep-end averages, 19 pulses: 0.00059
Largest relative moment error: 3.28e-05
Lower sticking A, B: 0.003, 0.006; moment error over 5 cycles: 4.64e-05
Film half-thickness depth after 19 B pulses: 3.8276 um
Film thickness at mouth after 19 B pulses: 0.950 nm
Mouth added length: 66.67 nm
Mouth resistance, cycle 20: reach 15.7864 um; shift -0.420 %
  Own first LA, LB: 5.1569, 3.8697 um; law from these: 15.7279 um
Narrowing, cycle 20: reach 15.7667 um; shift -0.544 %
  Own first LA, LB: 5.2232, 3.9358 um; law from these: 15.8529 um
Unequal fresh uptake, cycle 20: reach 14.5607 um; shift -8.151 %
  Own first LA, LB: 4.7681, 3.5929 um; law from these: 14.4717 um
Fresh-to-film uptake ratio in that test: 1.20
Stranded termination loss per cycle: 1.0 %
Reach with loss, cycle 20: 15.1723 um; shift -4.293 %
Limiting reach with loss in an endless pore: 34.563 um
Stored gas / wall uptake: 3.562e-05
Diffusion time to cycle-20 reach: 32.81 us
Collision diameter: 0.60 nm; mean free path / pore diameter: 3063.5
success
```
